# Allan Variance of 1/f Noise and the Limits of Averaging, part 2

A voltage with \(1/f\) noise is averaged over two adjacent intervals of length \(\tau\). Half the mean square difference of the averages is the Allan variance \(\sigma^2(\tau)\), and its root \(\sigma\) is the Allan deviation. Spectra are one-sided (\(f>0\)). For a spectrum \(S(f)\), with \(x=\pi f\tau\),

\[
\sigma^2(\tau)=\int_0^\infty S(f)\,|H(f)|^2\,df,\qquad |H|^2=\frac{2\sin^4x}{x^2}.
\]

For \(S=A/f\), with \(A\) in the unit of voltage squared, \(\int_0^\infty\sin^4x/x^3\,dx=\ln2\) gives \(\sigma^2=2A\ln2\) at every \(\tau\). With white noise \(S_w\) and a steady drift rate \(D\),

\[
\sigma_{\rm tot}^2(\tau)=\frac{S_w}{2\tau}+2A\ln2+\frac{D^2\tau^2}{2}.
\]

Simulated \(1/f\) and white series, with the sampling interval as the unit of time, agreed with these laws.

The variance \(V(\tau)\) of one average about the long-term mean obeys \(\sigma^2(\tau)=2\left[V(\tau)-V(2\tau)\right]\). For \(1/f\) noise with low cutoff \(f_l\) and Euler's constant \(\gamma\),

\[
V(\tau)\simeq A\left[\tfrac32-\gamma-\ln(2\pi f_l\tau)\right],\qquad f_l\tau\ll1 .
\]

In the model, the noise comes from independent traps in the SiO₂ of a transistor, which exchange electrons with the silicon by tunnelling. A trap is filled with probability \(p\), and its occupancy has covariance \(p(1-p)e^{-t/T}\). At depth \(z\) from the silicon its correlation time is \(T=\tau_0e^{z/\lambda}\), where \(\lambda\) is the attenuation length. The trap density \(N_t\) per volume and energy is uniform in depth and energy \(E\). At temperature \(\Theta\), the Fermi function gives \(p(1-p)=-k_B\Theta\,dp/dE\).

For gate width \(W\), length \(L\) and oxide capacitance per area \(C\), an electron (charge \(q\)) trapped close to the silicon is compensated by a gate voltage \(q/(WLC)\). The effective number of traps per unit of \(\ln T\) is \(n\), and

\[
n=WL\,N_t\,k_B\Theta\,\lambda ,
\]

\[
A=\left(\frac{q}{WLC}\right)^2n=\frac{q^2k_B\Theta\,\lambda N_t}{WL\,C^2}.
\]

Q: A sceptic could say that the flat Allan variance is an artefact of Fourier analysis. Can the traps give it without a spectrum?

A: They can. Take one trap, scaled to unit variance, and put \(u=\tau/T\). The variance of its average over \(\tau\) is

\[
v(u)=\frac{2}{u^2}\int_0^u(u-s)e^{-s}ds=\frac{2(u-1+e^{-u})}{u^2},
\]

since each time separation \(s\), in units of \(T\), occurs with weight \(u-s\) and in two orders. Its Allan variance is \(h(u)=2[v(u)-v(2u)]\). In the sum over depth at fixed \(\tau\), \(|dz|=\lambda\,du/u\). With finite limits \(a\) and \(b\),

\[
\int_a^bh\,\frac{du}{u}=2\left[\int_a^bv\frac{du}{u}-\int_{2a}^{2b}v\frac{du}{u}\right]
=2\left[\int_a^{2a}v\frac{du}{u}-\int_b^{2b}v\frac{du}{u}\right].
\]

As \(a\to0\), \(v\to1\) and the first term gives \(\ln2\). As \(b\to\infty\), \(v\to0\) and the second vanishes. The sum is \(2\ln2\), and the trap factors restore \(2A\ln2\).

The picture is concrete. For \(T\gg\tau\), \(v\simeq1-u/3\) and \(h\simeq2u/3\): the trap seldom changes state between the averages. For \(T\ll\tau\), \(v\simeq2/u\) and \(h\simeq2/u\): its switching is averaged out. A longer \(\tau\) silences some fast traps and wakes an equal effective number of slower ones.

Q: Give me a transistor, and let me see the arithmetic.

A: Take an n-channel silicon transistor at 300 K with a gate 100 µm wide and 10 µm long and an oxide of 10 nm. Let \(N_t=10^{17}\) cm⁻³ eV⁻¹, \(\lambda=0.10\) nm, \(\tau_0=10^{-10}\) s and the mobility \(\mu=400\) cm²/Vs. These are round values of roughly typical size. The capacitance is 0.3453 µF/cm², and the effective number of traps is \(n=258.5\).

In SI units \(WL=10^{-9}\) m² and \(C=3.453\times10^{-3}\) F/m². One electron therefore shifts the gate voltage by

\[
\frac{q}{WLC}=\frac{1.602\times10^{-19}}{10^{-9}\times3.453\times10^{-3}}\ \text{V}=0.0464\ \mu\text{V},
\]

and

\[
A=258.5\times(0.0464\ \mu\text{V})^2=0.557\ \mu\text{V}^2,\qquad
\sigma^2=1.386\,A=0.772\ \mu\text{V}^2 .
\]

The Allan deviation is 0.878 µV.

Q: And where does the white noise end? I want to know when to stop averaging.

A: Let the gate overdrive be \(V_o=0.20\) V and the drain voltage \(V_D=0.02\) V. At a point of the channel with potential \(\phi\), the mobile charge per area is \(C(V_o-\phi)\), so \(I\,dx=W\mu C(V_o-\phi)\,d\phi\). This neglects the change of the depletion charge along the channel, which at the doping used below would lower the conductance by about 1.5 %. It also assumes strong inversion, which is only roughly reached at 0.20 V. A charge-sheet calculation gives a transconductance roughly 14 to 27 % below the value found here. This range covers threshold definitions from the gate voltage that produces the band bending \(\psi\) given below up to about 0.15 V above it; a still higher threshold narrows the gap further. Integrating along the channel,

\[
I=\mu C\frac WL\left(V_o-\frac{V_D}{2}\right)V_D .
\]

The transconductance is \(g_m=\partial I/\partial V_o=\mu C(W/L)V_D=27.63\) µS, and the conductance is \(G=I/V_D=262.4\) µS. The small drain voltage keeps the channel nearly uniform, so I take its current noise as the thermal noise \(4k_B\Theta G\) of a resistor. Referred to the gate,

\[
S_w=\frac{4k_B\Theta G}{g_m^2}=5.70\times10^{-3}\ \mu\text{V}^2/\text{Hz}.
\]

The spectra cross at \(A/S_w=97.7\) Hz. The white and \(1/f\) parts of the Allan variance are equal at

\[
\tau=\frac{S_w}{4A\ln2}=\frac{5.70\times10^{-3}}{2\times0.772}\ \text{s}=3.69\ \text{ms}.
\]

The last digits belong to the simple channel model. The charge-sheet calculation puts this time between roughly 3.6 and 6.1 ms for the same range of threshold definitions, and near 7 ms for a threshold 0.2 V above the lowest one.

Q: Then I may average for a day and at least lose nothing.

A: You may lose, because the threshold voltage depends on temperature. Take a fall of 1.0 mV/K and a temperature drift of 1.0 mK/h. The threshold then drifts by 1.00 µV/h in magnitude.

I count the threshold alone. The mobility also falls with temperature, which at fixed current calls for a higher gate voltage. If \(\mu\) goes as \(\Theta^{-3/2}\), this amounts to about \(1.5\times0.19\ \text{V}/300\ \text{K}=0.95\) mV/K, so in the simple channel model the two effects largely cancel at this particular overdrive. Because strong inversion is only roughly reached, the real cancellation is partial, and the sign of what remains depends on how the threshold is defined. The drift figures below leave out this compensation and so overstate the drift of a gate voltage read at fixed current here. Setting \(D\tau/\sqrt2=\sigma\) gives \(\tau=\sqrt2\times0.878\) h, which is 4472 s before rounding. The Allan deviations in µV are:

| \(\tau\) (s) | white | \(1/f\) | drift | total |
|---|---|---|---|---|
| 0.01 | 0.534 | 0.878 | 0.000002 | 1.03 |
| 1 | 0.053 | 0.878 | 0.0002 | 0.880 |
| 100 | 0.005 | 0.878 | 0.020 | 0.879 |
| 10 000 | 0.0005 | 0.878 | 1.96 | 2.15 |

From 1 s to 100 s the total changes by about 0.001 µV. White noise alone would have fallen tenfold.

Q: What about the distance from the long-term mean, which you said does shrink?

A: It needs a cutoff, so assume \(f_l=10^{-8}\) Hz. One average then has an rms distance of 3.12 µV from the long-term mean for \(\tau=1\) s and 2.43 µV for 1000 s, with drift and white noise left out. A thousandfold effort buys a reduction of 22 %.

Q: You treated every trapped electron as if it sat at the silicon surface. Slow traps are deep. Does that not spoil the plateau?

A: It tilts it. A sheet of charge at depth \(z\) is a distance \(t_{ox}-z\) from the gate, where \(t_{ox}\) is the oxide thickness. The gate voltage that compensates it is therefore smaller by the factor \(1-z/t_{ox}\), and the variance carries the square. A trap with \(T=1\) s lies at \(z=\lambda\ln(T/\tau_0)=2.30\) nm, where the square is \(0.77^2=0.59\). The full sum over depths gives a variance of 0.602 times \(2A\ln2\) at \(\tau=1\) s. The ratio is 0.675 at 0.01 s, 0.532 at 100 s and 0.467 at \(10^4\) s.

So with this weighting the spectrum is not strictly \(A/f\), and longer averaging does help a little. The deviation falls by 17 % over six decades of \(\tau\), where white noise would fall by a factor of 1000. This assumes that every trap exchanges electrons with the silicon only. If traps near the gate exchange with the gate under the same law, the fall is about 10 %.

Q: Trapped charge also scatters the electrons in the channel. Is that small?

A: Not here. Let \(Q\) be the trapped electron charge per area, taken as positive, and let \(1/\mu\) increase by \(\alpha Q\). The charge also reduces the overdrive by \(Q/C\). To first order in \(Q\),

\[
\frac{\partial I}{\partial Q}=-\frac{g_m}{C}-\alpha\mu I=-\frac{g_m}{C}\left(1+\alpha\mu C\,\frac{I}{g_m}\right).
\]

With the rough value \(\alpha=10^4\) V s/C and \(I/g_m=V_o-V_D/2=0.19\) V, the second term in the bracket is 0.262. The variance is multiplied by \(1.262^2=1.59\). These figures use the simple channel model; with \(I/g_m\) from a charge-sheet calculation the term lies between about 0.19 and 0.37 over the range of threshold definitions used above. This holds for traps that are neutral when empty. A trap that is charged when empty and neutral when filled scatters less after capture, and with the same \(\alpha\) the factor is \((1-0.262)^2=0.54\).

At 1 s the first case opposes the depth weighting. How the two combine depends on how scattering weakens with depth, which is not modelled here. A constant factor of this kind rescales \(A\) and leaves the Allan variance flat.

Q: And is a spectrum meaningful with a few hundred traps?

A: For this gate, yes. Traps are placed at random, so nominally equal devices differ. If their number fluctuates as a Poisson variable, the variance of a sum over traps is the mean density times the integral of the squared contribution. The energy part of that integral is

\[
\int[p(1-p)]^2dE=k_B\Theta\int_0^1p(1-p)\,dp=\frac{k_B\Theta}{6},
\]

and the relative spread of the Allan variance between devices is

\[
\frac{1}{2n\ln2}\sqrt{\frac n6\int_0^\infty h^2\frac{du}{u}} .
\]

This is 1.08 % for \(n=258.5\). It scales as \(1/\sqrt n\), so a gate of one hundredth the area, with the other settings fixed, would have a spread of about 11 %. Even at \(n=1\) the spread is only about 17 %, because traps over several units of \(\ln T\) and several \(k_B\Theta\) of energy contribute. When \(n\) falls to a few hundredths, the spread reaches about 100 %: single traps then shape the spectrum, and the smooth \(1/f\) law fails for the individual device. The failure sets in gradually: at \(n=0.1\) the spread is about 55 %, and in about one device out of five the Allan variance changes by a factor near 3 or more between \(\tau\) and \(100\tau\). All these figures assume that every trap produces the same step \(q/(WLC)\). In small real transistors the steps differ from trap to trap, and if they are exponentially distributed the spread is larger by \(\sqrt6\approx2.4\), about 42 % at \(n=1\).

Q: What of heat, leakage and breakdown?

A: At fixed \(N_t\), \(\lambda\) and \(C\), \(A\) is proportional to \(\Theta\), so the deviation rises from 0.878 µV at 300 K to 1.01 µV at 400 K.

For the field, take a doping \(N_a=10^{17}\) cm⁻³ and an intrinsic density \(n_i\) of roughly \(10^{10}\) cm⁻³. The band bending is about \(\psi=2(k_B\Theta/q)\ln(N_a/n_i)\). A depleted layer of width \(w\) and permittivity \(\epsilon_s\) has \(\psi=qN_aw^2/(2\epsilon_s)\), hence a charge \(qN_aw=\sqrt{2\epsilon_sqN_a\psi}\). Adding the channel charge \(CV_o\) and dividing by the oxide permittivity gives 0.68 MV/cm. Breakdown of good SiO₂ lies at roughly 10 MV/cm. The attenuation across the whole oxide is \(e^{-t_{ox}/\lambda}=4\times10^{-44}\), so electrons tunnelling right through can be ignored.

Q: How near is all this to a transistor I could buy or build?

A: The gate area suits a low-noise analogue input device, and the trap density is of a reasonable order for thermal SiO₂. Two values are unusual. The crossing at 98 Hz is low for such a transistor, because the small drain voltage gives a small \(g_m\) and so a large gate-referred white noise. A drift of 1 mK/h requires good temperature control. At 1 K/h, with the same threshold slope and no compensation by the mobility, drift would overtake the \(1/f\) part after about 4.5 s.

The assumption most exposed in real devices is the uniform spread of traps over \(\ln T\). Capture can also be thermally activated, so the link between time constant and depth belongs to the model. If the spectrum is \(B/f^\beta\) instead, the substitution \(f=x/(\pi\tau)\) gives

\[
\sigma^2=2B(\pi\tau)^{\beta-1}\int_0^\infty\frac{\sin^4x}{x^{2+\beta}}dx,\qquad-1<\beta<3 .
\]

For \(\beta=0.9\) the deviation falls as \(\tau^{-0.05}\), a factor of 1.4 over three decades. For \(\beta=1.1\) it rises by the same factor. The flat law belongs to \(\beta=1\), and a modest departure from it gives a gentle slope.

Q: If patience does not help, what does?

A: Within this model, reduce \(A\). At fixed oxide, trap density and temperature, \(\sigma\) is proportional to \(1/\sqrt{WL}\), so four times the gate area halves it. That helps where the \(1/f\) part dominates, here from a few milliseconds to about an hour if the threshold drift is not compensated. It does nothing against the thermal drift of the threshold. The numerical output that follows lists the remaining values.

## Computed results

```
Integral of sin^4 x/x^3: 0.693147; ln 2: 0.693147
Simulated, 16 samples: 1/f 1.391 A, white 3.120e-02 S_w
Simulated, 64 samples: 1/f 1.389 A, white 7.800e-03 S_w
Simulated, 256 samples: 1/f 1.399 A, white 1.960e-03 S_w
Simulated, 1024 samples: 1/f 1.384 A, white 4.877e-04 S_w
Expected for 1/f: 2 ln 2 = 1.3863 A
Temperature: 300 K
Gate width, length: 100, 10 um
Oxide thickness: 10 nm
Trap density: 1e+17 cm^-3 eV^-1
Attenuation length: 0.10 nm; tau0: 1e-10 s
Mobility: 400 cm2/Vs
Overdrive, drain voltage: 0.20, 0.02 V
Oxide capacitance: 0.3453 uF/cm2
A: 0.5565 uV^2
Allan variance 2 A ln 2: 0.7715 uV^2
Allan deviation: 0.8784 uV
Transconductance: 27.63 uS
Channel conductance: 262.4 uS
White gate noise S_w: 5.698e-03 uV^2/Hz
Corner frequency A/S_w: 97.7 Hz
White part equals 1/f part at: 3.69 ms
Threshold slope: 1.0 mV/K
Temperature drift: 1.0 mK/h
Voltage drift: 1.00 uV/h
Drift part equals 1/f part at: 4472 s
Allan deviations in uV: tau(s), white, 1/f, drift, total
  1e-04 5.34 0.878 1.96e-08 5.41
  1e-02 0.534 0.878 1.96e-06 1.03
  1e+00 0.0534 0.878 0.000196 0.88
  1e+02 0.00534 0.878 0.0196 0.879
  1e+03 0.00169 0.878 0.196 0.9
  1e+04 0.000534 0.878 1.96 2.15
Low cutoff assumed for one average: 1e-08 Hz
  rms of one average, tau 1 s: 3.121 uV
  rms of one average, tau 1000 s: 2.429 uV
Depth weighting: variance relative to 2 A ln 2
  tau 1e-02 s: 0.675
  tau 1e+00 s: 0.602
  tau 1e+02 s: 0.532
  tau 1e+04 s: 0.467
Typical trap depth at 1 s: 2.30 nm
Scattering coefficient: 1e+04 V s/C
Mobility effect, variance factor: 1.594
Effective traps per e-fold of T: 258.5
Device spread of variance: 1.08 %
Allan deviation at 400 K: 1.014 uV
Doping: 1e+17 cm^-3; n_i: 1e+10 cm^-3
Oxide field: 0.682 MV/cm
Tunnelling factor, full oxide: 3.7e-44
```
